# Does the zero-energy peak sink as the quasiparticle weight vanishes?: a program that tests the result

```python
"""Result under test: in the half-filled, paramagnetic DMFT metal at T = 0 the
local spectrum obeys A(0) = rho0(0) for every quasiparticle weight Z > 0,
while the width of the central peak collapses with Z.
Symbols: D half-bandwidth (eV), U repulsion (eV), S self-energy minus U/2,
sigma = -Im S, Z = 1/(1 - dReS/dw), A spectrum per spin (1/eV), kT in eV.
IPT = iterated perturbation theory, ED = exact diagonalization with 5 bath levels.
On the imaginary axis Z is estimated from S at the lowest Matsubara frequency;
in ED that frequency is too high to give the slope at zero accurately.
-Im G(i*eta)/pi is A at zero after Lorentzian smoothing of half-width eta.
"""
import numpy as np
from scipy import constants, fft
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import least_squares
from scipy.special import expit

D = 1.0
KB = constants.k / constants.e
PIN = 2 / (np.pi * D)
BLUR = 0.05


def semi_ellipse(z):
    return 2 / D**2 * (z - np.sqrt(z - D) * np.sqrt(z + D))


def flat_band(z):
    return (np.log(z + D) - np.log(z - D)) / (2 * D)


class Grid:
    """Symmetric real-frequency grid with FFT convolutions."""

    def __init__(self, half_points, cutoff=7.0):
        self.m = half_points
        self.h = cutoff / half_points
        self.w = np.arange(-self.m, self.m + 1) * self.h
        self.nfft = fft.next_fast_len(6 * self.m + 3, real=True)
        n = np.arange(-2 * self.m, 2 * self.m + 1)
        kernel = np.zeros(n.size)
        odd = n % 2 == 1
        kernel[odd] = 2 / (np.pi * n[odd])
        self.kernel_ft = fft.rfft(kernel, self.nfft)

    def middle(self, transform):
        return fft.irfft(transform, self.nfft)[2 * self.m:4 * self.m + 1]


def solve_ipt(grid, u, kt=0.0, seed=None, hilbert=semi_ellipse):
    """Self-consistent second-order impurity self-energy on the real axis."""
    w, h = grid.w, grid.h
    s = np.zeros(w.size, complex) if seed is None else seed.copy()
    empty = np.heaviside(w, 0.5) if kt == 0 else expit(w / kt)
    change = 1.0
    for _ in range(1500):
        g = hilbert(w + 1e-9j - s)
        weiss = np.maximum(-np.imag(1 / (1 / g + s)) / np.pi, 0)
        triple = grid.middle(fft.rfft(weiss * empty, grid.nfft)**3)
        sigma = np.pi * u**2 * h**2 * (triple + triple[::-1])
        sigma = np.maximum(sigma, 0)
        real = grid.middle(fft.rfft(sigma, grid.nfft) * grid.kernel_ft)
        new = real - 1j * sigma
        change = np.max(np.abs(new - s))
        s = new
        if change < 1e-6:
            break
    assert change < 1e-5, ("IPT not converged", u, kt, change)
    assert abs(np.sum(weiss) * h - 1) < 0.01, "Weiss function norm"
    spectrum = -np.imag(hilbert(w + 1e-9j - s)) / np.pi
    return s, spectrum


def weight_z(grid, s):
    m = grid.m
    return 1 / (1 - (s[m + 2].real - s[m - 2].real) / (4 * grid.h))


def half_height_point(grid, a):
    """Positive frequency where the central peak first falls to half height."""
    m = grid.m
    half = a[m] / 2
    i = m + int(np.argmax(a[m:] < half))
    return grid.w[i - 1] + grid.h * (a[i - 1] - half) / (a[i - 1] - a[i])


# ---------- real axis, T = 0 ----------
grid = Grid(7000)
m, w, h = grid.m, grid.w, grid.h
U_REAL = [1.0, 2.0, 2.5]
data = {}
seed = None
for u in U_REAL:
    seed, a = solve_ipt(grid, u, seed=seed)
    z = weight_z(grid, seed)
    wh = half_height_point(grid, a)
    x_half = np.interp(wh, w, w - seed.real)
    data[u] = dict(s=seed, a=a, z=z, fwhm=2 * wh, x=x_half)
    assert abs(a[m] / PIN - 1) < 1e-4, "height is not pinned"
    assert x_half <= np.sqrt(3) / 2 * D + 3e-3, "half-height bound"
assert data[1.0]["z"] > data[2.0]["z"] > data[2.5]["z"] > 0
assert data[2.5]["fwhm"] < 0.6 * data[1.0]["fwhm"], "width does not shrink"
assert 0.5 < data[2.5]["fwhm"] / (np.sqrt(3) * data[2.5]["z"] * D) < 1.1

# weight of the central peak between the two minima
a25, z25 = data[2.5]["a"], data[2.5]["z"]
i_min = m + int(np.argmin(a25[m:m + int(1.25 / h)]))
area25 = np.sum(a25[2 * m - i_min:i_min + 1]) * h
assert abs(area25 / z25 - 1) < 0.5

# half-height bound scanned over arbitrary damping
xx, yy = np.meshgrid(np.linspace(0, 3, 1201), np.geomspace(1e-6, 5, 300))
height = -semi_ellipse(xx + 1j * yy).imag / np.pi
assert xx[height >= PIN / 2].max() <= np.sqrt(3) / 2 + 1e-6

# tip curvature and quadratic damping at U = 2
s2, a2, z2 = data[2.0]["s"], data[2.0]["a"], data[2.0]["z"]
k = int(round(0.02 / h))
B2 = 4 * 2.0**2 / (np.pi**2 * D**3)
B_num = (-s2[m + k].imag + s2[m].imag) / w[m + k]**2
curv_num = (1 - a2[m + k] / a2[m]) / w[m + k]**2
curv_law = 1 / (2 * z2**2 * D**2) + B2 / D
assert abs(B_num / B2 - 1) < 0.05
assert abs(curv_num / curv_law - 1) < 0.05

# one momentum: the peak moves to Z*eps and carries weight Z
eps = 0.2
fine = np.linspace(z2 * eps - 0.06, z2 * eps + 0.06, 24001)
s_re, sig = np.interp(fine, w, s2.real), np.interp(fine, w, -s2.imag)
a_k = sig / np.pi / ((fine - eps - s_re)**2 + sig**2)
pos_k = fine[np.argmax(a_k)]
area_k = np.sum(a_k) * (fine[1] - fine[0])
assert abs(pos_k / (z2 * eps) - 1) < 0.05
assert abs(area_k / z2 - 1) < 0.15

# another band shape
_, a_flat = solve_ipt(grid, 2.0, hilbert=flat_band)
assert abs(a_flat[m] * 2 * D - 1) < 1e-3, "flat band not pinned"

# grid convergence for the narrowest real-axis peak
coarse = Grid(3500)
s_c, a_c = solve_ipt(coarse, 2.5, seed=data[2.5]["s"][::2])
z_shift = weight_z(coarse, s_c) - z25
h_shift = a_c[coarse.m] - a25[m]
assert abs(z_shift) < 0.05 * z25

# ---------- imaginary axis, kT = 0.5 meV, down to small Z ----------
KT_LOW = 5e-4
NM = 2**15
wn = (2 * np.arange(NM) + 1) * np.pi * KT_LOW
U_IMAG = [1.0, 2.0, 2.5, 2.8, 3.0, 3.1]
imag = {}
s_i = np.zeros(NM)
for u in U_IMAG:
    change = 1.0
    for _ in range(2000):
        x = wn - s_i
        g_abs = 2 / (x + np.sqrt(x**2 + D**2))
        weiss_i = -1 / (wn + D**2 / 4 * g_abs)
        g_tau = -0.5 + KT_LOW * fft.dst(weiss_i + 1 / wn, type=4)
        new = fft.dst(u**2 * g_tau**3, type=4) / (2 * NM * KT_LOW)
        change = np.max(np.abs(new - s_i))
        s_i = s_i + 0.8 * (new - s_i)
        if change < 1e-8:
            break
    assert change < 1e-6, ("imaginary-axis IPT not converged", u, change)
    blurred = -semi_ellipse(1j * (wn - s_i)).imag / np.pi
    zero = 15 / 8 * blurred[0] - 5 / 4 * blurred[1] + 3 / 8 * blurred[2]
    z = 1 / (1 - s_i[0] / wn[0])
    eta = np.interp(-PIN / 2, -blurred, wn)
    imag[u] = dict(z=z, zero=zero, eta=eta, seen=np.interp(BLUR, wn, blurred))
    assert abs(zero / PIN - 1) < 1e-3, ("height is not pinned", u, zero)
zs = [imag[u]["z"] for u in U_IMAG]
seen = [imag[u]["seen"] for u in U_IMAG]
assert all(p > q > 0 for p, q in zip(zs, zs[1:]))
assert all(p > q for p, q in zip(seen, seen[1:])) and seen[0] < PIN
assert imag[3.1]["eta"] < 0.35 * imag[1.0]["eta"], "width does not collapse"
for u in (2.8, 3.0, 3.1):
    assert 0.6 < imag[u]["eta"] / (imag[u]["z"] * D) < 1.1
# the two solvers must agree where both exist
direct_blur = np.sum(a25 * BLUR / np.pi / (w**2 + BLUR**2)) * h
assert abs(direct_blur / imag[2.5]["seen"] - 1) < 5e-3
assert abs(imag[2.5]["z"] / z25 - 1) < 0.02

# ---------- finite temperature: pinning is lost ----------
s_low, _ = solve_ipt(grid, 1.0, kt=100 * KB, seed=data[1.0]["s"])
sig_low = -s_low[m].imag
law_low = 4 * 1.0**2 / (np.pi**2 * D**3) * (np.pi * 100 * KB)**2
assert abs(sig_low / law_low - 1) < 0.03, "thermal damping law"
hot = {}
for temp in (300, 1000):
    s_t, a_t = solve_ipt(grid, 2.5, kt=temp * KB, seed=data[2.5]["s"])
    gam = -s_t[m].imag
    direct = quad(lambda e: PIN * np.sqrt(1 - (e / D)**2) * gam / np.pi
                  / (e**2 + gam**2), -D, D, points=[0.0], limit=400)[0]
    closed = PIN * (np.sqrt(1 + (gam / D)**2) - gam / D)
    assert abs(direct / closed - 1) < 1e-6
    assert abs(a_t[m] / direct - 1) < 1e-4
    hot[temp] = (gam, a_t[m])
assert hot[1000][1] < hot[300][1] < PIN


def coherence_height(z, temp):
    g = (np.pi * KB * temp / (z * D))**2
    return PIN * (np.sqrt(1 + g**2) - g)


# ---------- non-perturbative impurity solver ----------
NORB = 6
basis = {n: [b for b in range(2**NORB) if bin(b).count("1") == n]
         for n in (3, 4)}
hops, numbers = {}, {}
for n, states in basis.items():
    index = {b: i for i, b in enumerate(states)}
    numbers[n] = np.array([[(b >> q) & 1 for b in states]
                           for q in range(NORB)], float)
    hops[n] = np.zeros((NORB, len(states), len(states)))
    for b in states:
        for q in range(1, NORB):
            if (b >> q) & 1 and not b & 1:
                sign = (-1)**bin(b & ((1 << q) - 1)).count("1")
                i, j = index[(b ^ (1 << q)) | 1], index[b]
                hops[n][q, i, j] = hops[n][q, j, i] = sign
create = np.zeros((len(basis[4]), len(basis[3])))
for j, b in enumerate(basis[3]):
    if not b & 1:
        create[basis[4].index(b | 1), j] = 1


def impurity(u, p):
    """Excitation energies and weights for adding an electron to the impurity."""
    v = np.array([0, p[0], p[1], p[1], p[2], p[2]])
    e = np.array([0, 0, p[3], -p[3], p[4], -p[4]])
    one = {n: np.tensordot(v, hops[n], 1) + np.diag(e @ numbers[n])
           for n in basis}

    def ham(nu, nd):
        mat = np.kron(one[nu], np.eye(len(basis[nd])))
        mat += np.kron(np.eye(len(basis[nu])), one[nd])
        mat += np.diag(u * np.kron(numbers[nu][0] - 0.5, numbers[nd][0] - 0.5))
        return mat

    e0, psi = eigh(ham(3, 3), subset_by_index=[0, 0])
    added = (create @ psi[:, 0].reshape(len(basis[3]), -1)).ravel()
    e1, vec = eigh(ham(4, 3))
    return e1 - e0[0], (vec.T @ added)**2


def g_imag(x, energies, weights):
    x = np.atleast_1d(x)[:, None]
    return -np.sum(weights * 2 * x / (x**2 + energies**2), axis=1)


def bath_imag(x, p):
    return -(p[0]**2 / x + 2 * p[1]**2 * x / (x**2 + p[3]**2)
             + 2 * p[2]**2 * x / (x**2 + p[4]**2))


mats = (2 * np.arange(150) + 1) * np.pi / 100
par = np.array([0.2, 0.25, 0.25, 0.3, 1.0])
ed = {}
for u in (2.0, 2.5):
    z_old, shift = 1.0, 1.0
    for _ in range(80):
        en, wt = impurity(u, par)
        s_first = mats[0] - bath_imag(mats[0], par) + 1 / g_imag(mats[0], en, wt)[0]
        z_new = 1 / (1 - s_first / mats[0])
        shift, z_old = abs(z_new - z_old), z_new
        if shift < 1e-4:
            break
        target = D**2 / 4 * g_imag(mats, en, wt)
        par = least_squares(lambda p: (bath_imag(mats, p) - target)
                            / np.sqrt(mats), par).x
    assert shift < 1e-3, ("ED loop not converged", u, shift)
    tiny = 1e-5
    s_tiny = tiny - bath_imag(tiny, par) + 1 / g_imag(tiny, en, wt)[0]
    a_ed = -semi_ellipse(1j * (tiny - s_tiny)).imag / np.pi
    assert 0 < z_new < 1 and abs(a_ed / PIN - 1) < 1e-3, "ED height not pinned"
    ed[u] = (z_new, s_tiny, a_ed)

# ---------- magnetic order left out by the paramagnetic condition ----------
t, u = 0.05, 2.5
pair = np.array([[0, 0, -t, -t], [0, 0, t, t], [-t, t, u, 0], [-t, t, 0, u]])
assert abs(-np.linalg.eigvalsh(pair)[0] / (4 * t**2 / u) - 1) < 0.01
t_order = D**2 / (4 * u)
for ratio, ordered in ((0.95, True), (1.05, False)):
    mag = 0.5
    for _ in range(2000):
        mag = 0.5 * np.tanh(4 * t_order * mag / (2 * ratio * t_order))
    assert (mag > 0.01) == ordered

# ---------- printed numbers ----------
print(f"half-bandwidth D = {D:.1f} eV")
print(f"bare density of states at zero = {PIN:.5f} 1/eV per spin")
print(f"real-axis step = {1000 * h:.1f} meV")
print("real-axis IPT, T = 0 (heights in 1/eV per spin, widths in eV):")
for u in U_REAL:
    d = data[u]
    print(f"U = {u:.1f} eV: Z = {d['z']:.4f}, height = {d['a'][m]:.5f}, "
          f"FWHM = {d['fwhm']:.4f}, sqrt3*Z*D = {np.sqrt(3) * d['z'] * D:.4f}")
    print(f"   w-ReS at half height = {d['x']:.4f} eV")
print(f"half-height bound sqrt(3)D/2 = {np.sqrt(3) / 2 * D:.4f} eV")
print(f"imaginary-axis IPT, kT = {1000 * KT_LOW:.1f} meV = {KT_LOW / KB:.1f} K;")
print(f"   'seen' = height through Lorentzian of full width {2 * BLUR:.2f} eV:")
for u in U_IMAG:
    d = imag[u]
    print(f"U = {u:.1f} eV: Z = {d['z']:.4f}, height = {d['zero']:.5f}, "
          f"seen = {d['seen']:.4f} 1/eV, halving blur = {d['eta']:.4f} eV, "
          f"3ZD/4 = {0.75 * d['z'] * D:.4f} eV")
print(f"U = 2.5 eV, seen height from real-axis spectrum = {direct_blur:.4f} 1/eV")
print(f"U = 2.5 eV: peak weight between minima = {area25:.4f}, "
      f"minima at +-{w[i_min]:.3f} eV")
print(f"U = 2.5 eV, step doubled: shift of Z = {z_shift:.1e}, "
      f"of height = {h_shift:.1e} 1/eV")
print(f"U = 2 eV: B computed = {B_num:.4f}, B formula = {B2:.4f} 1/eV")
print(f"U = 2 eV: tip curvature = {curv_num:.3f}, formula = {curv_law:.3f} 1/eV^2")
print(f"U = 2 eV, bare level {eps:.1f} eV: peak at {pos_k:.4f} eV, "
      f"Z*level = {z2 * eps:.4f} eV, weight = {area_k:.4f}")
print(f"flat band, U = 2 eV: height = {a_flat[m]:.5f}, bare = {1 / (2 * D):.5f} 1/eV")
for u in ed:
    print(f"ED, U = {u:.1f} eV: Z = {ed[u][0]:.4f}, height = {ed[u][2]:.5f} 1/eV, "
          f"Im S(i*1e-5 eV) = {ed[u][1]:.1e} eV")
print(f"U = 1 eV, 100 K: damping = {1000 * sig_low:.4f} meV, "
      f"law = {1000 * law_low:.4f} meV")
for temp in hot:
    print(f"IPT, U = 2.5 eV, {temp} K: kT = {1000 * KB * temp:.2f} meV, "
          f"damping = {hot[temp][0]:.4f} eV, height = {hot[temp][1]:.4f} 1/eV")
for label, z in (("U = 2.5 eV, IPT Z", z25),
                 ("U = 2.5 eV, ED Z (assumes a metal, but ED at this temperature gives an insulator)", ed[2.5][0]),
                 ("U = 3.0 eV, IPT Z (beyond the low-temperature range of the estimate)", imag[3.0]["z"])):
    print(f"300 K coherence estimate, {label}: "
          f"height ~ {coherence_height(z, 300):.2f} 1/eV")
print(f"mean-field magnetic ordering scale, U = 2.5 eV: {t_order:.3f} eV "
      f"= {t_order / KB:.0f} K")
print("no test failed")
```

Output:

```
half-bandwidth D = 1.0 eV
bare density of states at zero = 0.63662 1/eV per spin
real-axis step = 1.0 meV
real-axis IPT, T = 0 (heights in 1/eV per spin, widths in eV):
U = 1.0 eV: Z = 0.7395, height = 0.63662, FWHM = 1.2571, sqrt3*Z*D = 1.2808
   w-ReS at half height = 0.7842 eV
U = 2.0 eV: Z = 0.3465, height = 0.63662, FWHM = 0.5235, sqrt3*Z*D = 0.6002
   w-ReS at half height = 0.8013 eV
U = 2.5 eV: Z = 0.1954, height = 0.63662, FWHM = 0.3070, sqrt3*Z*D = 0.3385
   w-ReS at half height = 0.8336 eV
half-height bound sqrt(3)D/2 = 0.8660 eV
imaginary-axis IPT, kT = 0.5 meV = 5.8 K;
   'seen' = height through Lorentzian of full width 0.10 eV:
U = 1.0 eV: Z = 0.7395, height = 0.63662, seen = 0.5956 1/eV, halving blur = 0.6449 eV, 3ZD/4 = 0.5546 eV
U = 2.0 eV: Z = 0.3465, height = 0.63662, seen = 0.5537 1/eV, halving blur = 0.3313 eV, 3ZD/4 = 0.2599 eV
U = 2.5 eV: Z = 0.1954, height = 0.63662, seen = 0.4980 1/eV, halving blur = 0.1689 eV, 3ZD/4 = 0.1466 eV
U = 2.8 eV: Z = 0.1190, height = 0.63661, seen = 0.4279 1/eV, halving blur = 0.0961 eV, 3ZD/4 = 0.0892 eV
U = 3.0 eV: Z = 0.0731, height = 0.63661, seen = 0.3419 1/eV, halving blur = 0.0570 eV, 3ZD/4 = 0.0548 eV
U = 3.1 eV: Z = 0.0517, height = 0.63661, seen = 0.2768 1/eV, halving blur = 0.0397 eV, 3ZD/4 = 0.0388 eV
U = 2.5 eV, seen height from real-axis spectrum = 0.4979 1/eV
U = 2.5 eV: peak weight between minima = 0.1856, minima at +-0.225 eV
U = 2.5 eV, step doubled: shift of Z = -7.9e-06, of height = -2.4e-06 1/eV
U = 2 eV: B computed = 1.6228, B formula = 1.6211 1/eV
U = 2 eV: tip curvature = 5.792, formula = 5.785 1/eV^2
U = 2 eV, bare level 0.2 eV: peak at 0.0690 eV, Z*level = 0.0693 eV, weight = 0.3375
flat band, U = 2 eV: height = 0.50000, bare = 0.50000 1/eV
ED, U = 2.0 eV: Z = 0.2906, height = 0.63660 1/eV, Im S(i*1e-5 eV) = -2.5e-05 eV
ED, U = 2.5 eV: Z = 0.1255, height = 0.63657 1/eV, Im S(i*1e-5 eV) = -7.2e-05 eV
U = 1 eV, 100 K: damping = 0.2976 meV, law = 0.2970 meV
IPT, U = 2.5 eV, 300 K: kT = 25.85 meV, damping = 0.0217 eV, height = 0.6230 1/eV
IPT, U = 2.5 eV, 1000 K: kT = 86.17 meV, damping = 16.5974 eV, height = 0.0192 1/eV
300 K coherence estimate, U = 2.5 eV, IPT Z: height ~ 0.54 1/eV
300 K coherence estimate, U = 2.5 eV, ED Z (assumes a metal, but ED at this temperature gives an insulator): height ~ 0.42 1/eV
300 K coherence estimate, U = 3.0 eV, IPT Z (beyond the low-temperature range of the estimate): height ~ 0.23 1/eV
mean-field magnetic ordering scale, U = 2.5 eV: 0.100 eV = 1160 K
no test failed
```
